# Grain-boundary barriers from resistivity ratios: Lambert inversion and error amplification: verification in Python

```python
"""Barrier of a depleted grain boundary from its resistivity ratio.

Result under test: for a Mott-Schottky layer with reduced barrier u = z e Phi/(k T)
the mean resistivity ratio is r = integral_0^1 exp(u s^2) ds. Its large-u form
exp(u)/(2u) is inverted by u = -W_{-1}(-1/(2r)), real for r >= e/2, with error
amplification du/dln(r) = u/(u-1). The full integral has an amplification that
stays between 1 and 3, so the divergence at u = 1 comes from the large-u form.
Symbols: z carrier charge number, Phi barrier, T temperature, eps permittivity,
N acceptor density, lambda layer width, L screening length, psi local z e phi/(k T).
Lengths in nm, energies in eV, potentials in V; Gaussian e^2 in eV nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, simpson
from scipy.optimize import brentq
from scipy.special import dawsn

BRANCH_RATIO = np.e / 2


def lambert_barrier(ratio):
    """Newton iterates of u on the lower Lambert branch; the last is the root."""
    xi = np.log(2 * ratio) - 1
    if xi < 0:
        raise ValueError("no real root below e/2")
    v = np.sqrt(2 * xi) + xi
    iterates = [1 + v]
    for _ in range(50):
        if v == 0:
            break
        step = (v - np.log1p(v) - xi) * (1 + v) / v
        v -= step
        iterates.append(1 + v)
        if abs(step) < 1e-12 * (1 + v):
            break
    return iterates


def u_lambert(ratio):
    return lambert_barrier(ratio)[-1]


def log_layer_ratio(u):
    root = np.sqrt(u)
    return u + np.log(dawsn(root) / root)


def layer_slope(u):
    """d ln(r)/du of the full layer integral."""
    root = np.sqrt(u)
    return (root / dawsn(root) - 1) / (2 * u)


def u_layer(ratio):
    u = 3 * np.log(ratio)
    for _ in range(60):
        step = (log_layer_ratio(u) - np.log(ratio)) / layer_slope(u)
        u -= step
        if abs(step) < 1e-12 * (1 + u):
            break
    return u


def layer_ratio_by_quadrature(u):
    return quad(lambda s: np.exp(u * s * s), 0, 1, epsabs=0, epsrel=1e-11)[0]


# The iteration against an independent Lambert function, and its monotone descent.
mp.mp.dps = 30
for ratio in (1.3592, 1.4, 1.6, 3.0, 1e3, 1e8, 1e20):
    iterates = lambert_barrier(ratio)
    reference = float(-mp.re(mp.lambertw(-1 / (2 * mp.mpf(ratio)), -1)))
    assert abs(iterates[-1] / reference - 1) < 1e-10
    assert iterates[0] > reference
    assert np.all(np.diff(iterates) < 1e-10)

# Layer integral, its inversion and its slope against direct quadrature.
for u in (0.05, 0.3, 2.0, 10.0, 25.0):
    direct = layer_ratio_by_quadrature(u)
    assert abs(np.exp(log_layer_ratio(u)) / direct - 1) < 1e-9
    assert abs(u_layer(direct) - u) < 1e-7
    h = 1e-3 * u
    numeric = np.log(layer_ratio_by_quadrature(u + h)
                     / layer_ratio_by_quadrature(u - h)) / (2 * h)
    assert abs(numeric / layer_slope(u) - 1) < 1e-4

# Amplification of the full layer: monotone, between 1 and 3, tending to 3.
slopes = np.array([layer_slope(u) for u in np.geomspace(1e-3, 500, 400)])
assert np.all(np.diff(slopes) > 0)
assert np.all((slopes > 1 / 3) & (slopes < 1))
assert abs(1 / slopes[0] - 3) < 0.01

# Amplification of the Lambert form by differences of the independent function.
for ratio in (1.4, 3.0, 1e3):
    h = mp.mpf("1e-8")
    up, down = [-mp.re(mp.lambertw(-1 / (2 * mp.mpf(ratio) * mp.exp(s * h)), -1))
                for s in (1, -1)]
    u = u_lambert(ratio)
    assert abs(float((up - down) / (2 * h)) / (u / (u - 1)) - 1) < 1e-7

# Square-root law at the branch point; the next term is (2 xi)^(3/2)/36.
for xi in (1e-2, 1e-3, 1e-4):
    exact = u_lambert(np.exp(1 + xi) / 2)
    assert abs(exact - 1 - np.sqrt(2 * xi) - 2 * xi / 3) < (2 * xi) ** 1.5 / 20

# The Lambert form overestimates the barrier everywhere in its domain.
ratio_grid = np.geomspace(BRANCH_RATIO * (1 + 1e-9), 1e6, 4000)
bias = np.array([u_lambert(r) - u_layer(r) for r in ratio_grid])
assert np.all(bias > 0)
for u in (40.0, 60.0):
    shift = u_lambert(np.exp(log_layer_ratio(u))) - u
    assert abs(shift - 1 / (2 * u) - 9 / (8 * u * u)) < 5 / u ** 3

# Charge laws beyond the abrupt layer: (charge, first integral, charge slope at 0).
# The equilibrium-acceptor law is written for doubly charged carriers.
CHARGE_LAWS = {
    "carriers kept in charge": (
        lambda p: -np.expm1(-p), lambda p: p + np.expm1(-p), 1.0),
    "complete pairing in bulk": (
        lambda p: np.tanh(p / 2),
        lambda p: 2 * np.log1p(2 * np.sinh(p / 4) ** 2), 0.5),
    "acceptors in equilibrium": (
        lambda p: np.exp(p / 2) - np.exp(-p),
        lambda p: 2 * np.expm1(p / 2) + np.expm1(-p), 1.5),
}


def excess_length(u, first_integral):
    """Excess boundary resistance per side over bulk resistivity, in units of L."""
    return quad(lambda p: np.expm1(p) / np.sqrt(2 * first_integral(p)),
                0, u, epsabs=0, epsrel=1e-9, limit=200)[0]


def excess_length_by_ode(u, charge, slope_at_zero):
    """Same quantity from the second-order Poisson equation, bulk to interface."""
    kappa, start = np.sqrt(slope_at_zero), 1e-5

    def reached(x, y):
        return y[0] - u
    reached.terminal = True
    solution = solve_ivp(lambda x, y: [y[1], charge(y[0]), np.expm1(y[0])],
                         (0, 80), [start, kappa * start, start / kappa],
                         events=reached, rtol=1e-10, atol=1e-13)
    return solution.y_events[0][0][2]


for charge, first_integral, slope_at_zero in CHARGE_LAWS.values():
    for u in (0.5, 3.0, 10.0):
        by_ode = excess_length_by_ode(u, charge, slope_at_zero)
        assert abs(by_ode / excess_length(u, first_integral) - 1) < 1e-5

# Worked example: rough parameters of lightly acceptor-doped ceria.
z, temperature, eps, density_cm3 = 2, 600.0, 26.0, 5e19
lattice_nm, grain_nm, relative_error = 0.54, 1000.0, 0.05
density = density_cm3 * 1e-21
kT = const.k * temperature / const.e
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
screening = np.sqrt(eps * kT / (4 * np.pi * z * e2 * density))
site_fraction = density * lattice_nm ** 3 / 4


def layer_width(phi):
    return np.sqrt(eps * phi / (2 * np.pi * density * e2))


print(f"T = {temperature:.0f} K, z = {z}, eps = {eps:.0f}, N = {density_cm3:.1e} cm^-3")
print(f"kT = {kT:.5f} eV, kT/(ze) = {1e3 * kT / z:.2f} mV, e^2 = {e2:.4f} eV nm")
print(f"screening length L = {screening:.3f} nm")
print(f"mean acceptor spacing N^(-1/3) = {density ** (-1 / 3):.2f} nm")
print(f"acceptor site fraction = {site_fraction:.5f} (lattice {lattice_nm} nm)")
print(f"branch ratio e/2 = {BRANCH_RATIO:.5f}")
print(f"ratio for u_W = 2 (relative amplification 1) = {np.exp(2) / 4:.4f}")
k = int(np.argmax(bias))
print(f"largest bias u_W - u = {bias[k]:.3f} at r = {ratio_grid[k]:.2f}")
print("r, u_W, u_layer, du_W/dln r, du_layer/dln r:")
for ratio in (1.4, 2.0, 5.0, 20.0, 100.0, 1000.0):
    w, u = u_lambert(ratio), u_layer(ratio)
    print(f"  {ratio:7.1f} {w:8.4f} {u:8.4f} {w / (w - 1):7.3f} {1 / layer_slope(u):7.3f}")
u = u_layer(1.1)
print(f"r = 1.1: no real u_W; u_layer = {u:.4f}, du/dln r = {1 / layer_slope(u):.3f}")

for name, ratio in (("strong", 1000.0), ("weak", 1.4)):
    iterates = lambert_barrier(ratio)
    w, u = iterates[-1], u_layer(ratio)
    phi = u * kT / z
    width = layer_width(phi)

    # SI Poisson equation integrated from the layer edge, then slabs in series.
    x = np.linspace(0, width * 1e-9, 4001)
    field = const.e * density * 1e27 * x / (const.epsilon_0 * eps)
    potential = cumulative_trapezoid(field, x, initial=0)
    series_ratio = simpson(np.exp(z * potential / kT), x=x) / x[-1]
    assert abs(series_ratio / ratio - 1) < 1e-6
    assert abs(width / (screening * np.sqrt(2 * u)) - 1) < 1e-10

    print(f"{name} boundary, r = {ratio:g}, error in r = {100 * relative_error:.0f} %")
    print("  Newton u: " + ", ".join(f"{value:.6f}" for value in iterates))
    print(f"  Phi_W = {w * kT / z:.4f} V, Phi_layer = {phi:.4f} V")
    print(f"  relative amplification: W {1 / (w - 1):.3f}, "
          f"layer {1 / (u * layer_slope(u)):.3f}")
    low, high = ratio * (1 - relative_error), ratio * (1 + relative_error)
    low_text = f"{u_lambert(low):.4f}" if low >= BRANCH_RATIO else "no real root"
    print(f"  u_W range: {low_text} to {u_lambert(high):.4f}")
    print(f"  u_layer range: {u_layer(low):.4f} to {u_layer(high):.4f}")
    print(f"  downward error that removes the root = {100 * (1 - BRANCH_RATIO / ratio):.2f} %")
    print(f"  if r was the excess ratio: u_layer = {u_layer(ratio + 1):.4f}")
    print(f"  width = {width:.3f} nm, width/L = {width / screening:.2f}, "
          f"2 width/grain = {2 * width / grain_nm:.4f}")
    core_charge = 2 * density * width * const.e * 1e20
    print(f"  interface field = {20 * phi / width:.3f} MV/cm, "
          f"core charge = {core_charge:.2f} uC/cm2")
    target = np.sqrt(2 * u) * (ratio - 1)
    print(f"  excess length per side = {target * screening:.4g} nm")
    for law, (charge, first_integral, slope_at_zero) in CHARGE_LAWS.items():
        other = brentq(lambda t: excess_length(t, first_integral) - target, 0.01, 25)
        print(f"  {law}: u = {other:.3f}, Phi = {other * kT / z:.4f} V")
        if law == "acceptors in equilibrium":
            print(f"    acceptor site fraction needed at interface = "
                  f"{site_fraction * np.exp(other / z):.4f}")
    print(f"  abrupt layer: bulk electronic/ionic conductivity ratio for a local 1 % at interface = "
          f"{0.01 * np.exp(-(1 + 1 / z) * u):.2e}")

print("all assertions hold")
```

Printed output:

```
T = 600 K, z = 2, eps = 26, N = 5.0e+19 cm^-3
kT = 0.05170 eV, kT/(ze) = 25.85 mV, e^2 = 1.4400 eV nm
screening length L = 0.862 nm
mean acceptor spacing N^(-1/3) = 2.71 nm
acceptor site fraction = 0.00197 (lattice 0.54 nm)
branch ratio e/2 = 1.35914
ratio for u_W = 2 (relative amplification 1) = 1.8473
largest bias u_W - u = 0.490 at r = 1.75
r, u_W, u_layer, du_W/dln r, du_layer/dln r:
      1.4   1.2635   0.8968   4.795   2.388
      2.0   2.1533   1.6748   1.867   2.007
      5.0   3.5772   3.2652   1.388   1.541
     20.0   5.3696   5.1982   1.229   1.292
    100.0   7.2840   7.1788   1.159   1.185
   1000.0   9.8927   9.8256   1.112   1.123
r = 1.1: no real u_W; u_layer = 0.2756, du/dln r = 2.790
strong boundary, r = 1000, error in r = 5 %
  Newton u: 11.234331, 9.901212, 9.892700, 9.892700, 9.892700
  Phi_W = 0.2557 V, Phi_layer = 0.2540 V
  relative amplification: W 0.112, layer 0.114
  u_W range: 9.8356 to 9.9470
  u_layer range: 9.7680 to 9.8804
  downward error that removes the root = 99.86 %
  if r was the excess ratio: u_layer = 9.8267
  width = 3.821 nm, width/L = 4.43, 2 width/grain = 0.0076
  interface field = 1.330 MV/cm, core charge = 6.12 uC/cm2
  excess length per side = 3817 nm
  carriers kept in charge: u = 9.759, Phi = 0.2523 V
  complete pairing in bulk: u = 9.730, Phi = 0.2515 V
  acceptors in equilibrium: u = 11.727, Phi = 0.3032 V
    acceptor site fraction needed at interface = 0.6929
  abrupt layer: bulk electronic/ionic conductivity ratio for a local 1 % at interface = 3.97e-09
weak boundary, r = 1.4, error in r = 5 %
  Newton u: 1.273010, 1.263654, 1.263524, 1.263524, 1.263524
  Phi_W = 0.0327 V, Phi_layer = 0.0232 V
  relative amplification: W 3.795, layer 2.663
  u_W range: no real root to 1.4499
  u_layer range: 0.7724 to 1.0117
  downward error that removes the root = 2.92 %
  if r was the excess ratio: u_layer = 2.0280
  width = 1.154 nm, width/L = 1.34, 2 width/grain = 0.0023
  interface field = 0.402 MV/cm, core charge = 1.85 uC/cm2
  excess length per side = 0.4617 nm
  carriers kept in charge: u = 0.457, Phi = 0.0118 V
  complete pairing in bulk: u = 0.346, Phi = 0.0089 V
  acceptors in equilibrium: u = 0.555, Phi = 0.0143 V
    acceptor site fraction needed at interface = 0.0026
  abrupt layer: bulk electronic/ionic conductivity ratio for a local 1 % at interface = 2.61e-03
all assertions hold
```
